# Background-Limited Detectivity of Photovoltaic and Photoconductive Detectors

A photodiode and a photoconductor look at the same warm scene. They have the same area $A$, the same absorption band and the same quantum efficiency $\eta$, the fraction of incident photons in the band that create a mobile carrier or pair. The problem is to find how well each can detect a weak added signal when the scene itself supplies the noise.

The algebra is in atomic units, $\hbar=m_e=e=1$, so a current is a number of charges per unit time and $c\approx137$. The temperature $T$ always appears as the energy $kT$. Spectral densities $S$ are one-sided, meaning that the variance is the integral of $S$ over positive frequencies $f=\omega/2\pi$. If a signal power $P$ of photon energy $E$ changes the mean current by $RP$, then $R$ is the responsivity, and the detectivity is

$$D^*=\frac{R\sqrt A}{\sqrt S}.$$

The signal is assumed weak, so that the noise is that of the background alone.

## (a) How often does the background create a carrier?

**Question.** The scene is a black body at temperature $T$ filling a cone of half-angle $\theta$ about the detector normal. Find the photon flux $\Phi$ in the band $E_1<E'<E_2$, and the statistics of the absorbed photons.

**Solution.** With two polarizations, the number of modes per volume between $k$ and $k+dk$ is $2\cdot4\pi k^2dk/(2\pi)^3=k^2dk/\pi^2$. Since $k=E'/c$, this is $E'^2dE'/(\pi^2c^3)$. Each mode holds on average $\bar n=1/(e^{E'/kT}-1)$ photons.

Of these photons a fraction $d\Omega/4\pi$ travels into the solid angle $d\Omega$, and each crosses the detector plane with normal velocity $c\cos\vartheta$. The cone contributes

$$\int\cos\vartheta\,d\Omega=2\pi\int_0^\theta\cos\vartheta\sin\vartheta\,d\vartheta=\pi\sin^2\theta .$$

Multiplying the photon density by $c/4\pi$ and by this integral gives

$$\Phi=\frac{\sin^2\theta}{4\pi^2c^2}\int_{E_1}^{E_2}\frac{E'^2\,dE'}{e^{E'/kT}-1}.$$

Take the arrivals to be Poissonian, which requires $\bar n\ll1$; part (f) treats the correction. If $N$ photons arrive with mean $M$ and each is absorbed independently with probability $\eta$, the probability of $m$ absorptions is

$$\sum_{N\ge m}\frac{e^{-M}M^N}{N!}\frac{N!}{m!(N-m)!}\eta^m(1-\eta)^{N-m}
=\frac{e^{-M}(\eta M)^m}{m!}\sum_{j\ge0}\frac{[(1-\eta)M]^j}{j!}
=\frac{e^{-\eta M}(\eta M)^m}{m!},$$

with $j=N-m$. Absorption is again Poissonian, at the rate

$$G=\eta\Phi A .$$

## (b) What does each absorbed photon do to signal and noise?

**Question.** Absorption event $i$ sends a charge $g_i$ through the external circuit. The $g_i$ are independent and equally distributed. Find $D^*$ at low frequency.

**Solution.** Let $Q$ be the charge that flows in a window $T_w$ much longer than any pulse, and let $C(u)$ be the autocovariance of the current. Then

$$\operatorname{Var}Q=\int_{-T_w}^{T_w}(T_w-|u|)\,C(u)\,du\simeq T_w\int_{-\infty}^{\infty}C(u)\,du .$$

The one-sided spectrum is $S(f)=2\int C(u)\cos(\omega u)\,du$, so $S(0)=2\operatorname{Var}Q/T_w$.

The variance of $Q$ has two sources. For a given number $m$ of events, $Q$ has mean $m\langle g\rangle$ and variance $m\operatorname{Var}g$. Averaging over $m$,

$$\operatorname{Var}Q=\langle m\rangle\operatorname{Var}g+\langle g\rangle^2\operatorname{Var}m. \tag{1}$$

For Poisson events $\operatorname{Var}m=\langle m\rangle=GT_w$, hence

$$\operatorname{Var}Q=GT_w\left(\langle g^2\rangle-\langle g\rangle^2+\langle g\rangle^2\right)=GT_w\langle g^2\rangle,\qquad S(0)=2G\langle g^2\rangle .$$

The signal adds $\eta P/E$ events per unit time, so $R=\eta\langle g\rangle/E$. Therefore

$$D^*=\frac{\eta\langle g\rangle}{E}\frac{\sqrt A}{\sqrt{2\eta\Phi A\langle g^2\rangle}}
=\frac1E\sqrt{\frac{\eta}{2F\Phi}},\qquad F=\frac{\langle g^2\rangle}{\langle g\rangle^2}=1+\frac{\operatorname{Var}g}{\langle g\rangle^2}. \tag{2}$$

The area cancels, and so does the mean gain $\langle g\rangle$. What remains of the detector is its quantum efficiency and the relative spread of its pulses. Because $F\ge1$, no detector in this model exceeds the value for $F=1$.

## (c) Compare the two detectors

**Question.** Find $F$ for a photodiode at short circuit or in reverse bias, and for a photoconductor whose carriers recombine with a constant probability per unit time. Which physical process separates them?

**Solution.** In the photodiode the field separates each pair. The electron and the hole together cross the full depletion layer, so every collected pair delivers one charge: $g=1$ and $F=1$. Dark and forward currents are neglected here. Then

$$D^*_{\rm PV}=\frac1E\sqrt{\frac{\eta}{2\Phi}} .$$

In the photoconductor let one carrier type move, with speed $v$ between electrodes a distance $L$ apart. While it lives, a carrier drives the current $v/L=1/t_{\rm tr}$, where $t_{\rm tr}$ is the transit time. The contacts refill: a carrier that leaves at one electrode is replaced at the other, so the current continues until recombination. The charge delivered is $g=t/t_{\rm tr}$, with $t$ the lifetime of that carrier. A constant recombination probability $1/\tau$ per unit time gives the density $e^{-t/\tau}/\tau$, and integration by parts gives

$$\langle t\rangle=\int_0^\infty\frac{t}{\tau}e^{-t/\tau}dt=\tau,\qquad
\langle t^2\rangle=\int_0^\infty\frac{t^2}{\tau}e^{-t/\tau}dt=2\tau\langle t\rangle=2\tau^2 .$$

So $F=2$, and

$$D^*_{\rm PC}=\frac1E\sqrt{\frac{\eta}{4\Phi}},\qquad \frac{D^*_{\rm PV}}{D^*_{\rm PC}}=\sqrt2 .$$

In this model the ratio is exact. It rests on Poisson arrivals, memoryless recombination, refilling contacts, a diode in which forward and dark currents are negligible, and no thermal generation, Johnson noise or amplifier noise.

Equation (1) shows the cause. The term with $\operatorname{Var}m$ is the noise of photon arrival and is common to both detectors when referred to the input. The term with $\operatorname{Var}g$ comes from the random moment of recombination. For an exponential lifetime $\operatorname{Var}g=\langle g\rangle^2$, so the two terms are equal and the noise power doubles. If every carrier lived equally long, the photoconductor would have $F=1$ despite its recombination.

This was tested with simulated pulse trains: 20000 windows of 200 mean lifetimes, with 100 events per window on average. Random lifetimes gave $F=1.961$ and equal lifetimes $F=0.982$. Both lie about 2% below the ideal values, where the statistical standard error is about 1%. The corresponding detectivity ratio is 1.413.

## (d) Does the result survive at higher frequency and for other recombination laws?

**Question.** When electrons and holes recombine pairwise, the lifetime of a carrier depends on how many others are present, and the pulses are no longer independent. Let the total recombination rate be a smooth function $r(n)$ of the carrier number $n$. Find the noise referred to the input at frequency $\omega$.

**Solution.** In the steady state $r(n_0)=G$. For large $n_0$ the fluctuation $\delta n$ is relatively small and the rate can be linearized:

$$\frac{d\,\delta n}{dt}=-r'\,\delta n+\delta G(t)+\xi(t),\qquad r'=\left.\frac{dr}{dn}\right|_{n_0}.$$

Here $\delta G$ is a modulation of the generation rate by the signal, and $\xi$ is the noise of the individual events. Generation events form a Poisson train of rate $G$, whose spectrum is $2G$. Recombination events, each removing one carrier or pair, occur at the same mean rate and add another independent $2G$. Thus $S_\xi=4G$. Solving at frequency $\omega$, where $d/dt\to i\omega$,

$$\frac{\delta n}{\delta G}=\frac{1}{r'+i\omega},\qquad
S_n=\frac{4G}{r'^2+\omega^2}.$$

Dividing the noise by the squared response refers it to the input:

$$\frac{S_n}{|\delta n/\delta G|^2}=4G=2FG\quad\Rightarrow\quad F=2 .$$

The current is $n/t_{\rm tr}$, which multiplies signal and noise alike. Both roll off together above $r'$, so $D^*$ stays flat until a noise source outside this model, such as the amplifier, takes over. For the photodiode, $F=1$ also holds at higher frequency if all its current pulses have the same shape. If the shape varies, for example because pairs are created at different depths, $F=1$ is ensured only well below the inverse transit time.

The linearization was tested against a direct numerical solution for the probabilities of all carrier numbers. At $\omega/r'=0.05$, 1 and 3, the linear law $r=n$ with $n_0=1000$ gave $F=2.0000$. The pairwise law $r=n^2/2000$, also with $n_0=1000$, gave 2.0001 to 2.0002.

## (e) Can the photodiode lose its advantage?

**Question.** The same photodiode is left at open circuit and its voltage is read. Find $F$ for an ideal diode of saturation current $I_0$.

**Solution.** At open circuit the photocurrent has nowhere to go. The stored charge $n$ raises the voltage $V=n/C_j$, where $C_j$ is the junction capacitance, until a forward current balances generation:

$$\frac{dn}{dt}=G+I_0-I_0e^{n/a},\qquad a=C_jkT .$$

This is the equation of part (d) with an exponential loss rate. In the steady state $I_0e^{n_0/a}=G+I_0$. Charges arrive at the rate $G+I_0$ and leave at the same mean rate, so the event noise is $2(G+I_0)+2(G+I_0)$. Referred to the photon input,

$$F=\frac{4(G+I_0)}{2G}=2\left(1+\frac{I_0}{G}\right).$$

For $I_0\ll G$ this is the photoconductor's value, and the factor $\sqrt2$ has gone. The returning carriers make the noise that recombination makes in the photoconductor.

At short circuit the voltage is held at zero. The forward current is then only $I_0$, the noise is $2(G+2I_0)$, and $F=1+2I_0/G$, which tends to 1. The advantage therefore belongs to the operating point, not to the junction as such.

The direct numerical solution with $a=400$ and $I_0/G=0.001$ gave $F=2.0033$, 2.0030 and 2.0024 at the three frequencies of part (d), against 2.0020 from the formula. The remainder is no larger than $1/a=0.0025$, the size at which one expects the linearization to err; its coefficient has not been derived here.

## (f) What changes the factor in the photoconductor?

**Question.** Find $F$ when (i) carriers can be captured only at discrete wells, (ii) the photons arrive in bunches, and (iii) the contacts do not refill.

**Solution.** (i) In a stack of quantum wells, let a freed electron be captured with probability $p$ at each well it reaches. It crosses $k\ge1$ periods with probability $p(1-p)^{k-1}$, and its charge is proportional to $k$. Write $s=1-p$ and differentiate the geometric series $\sum s^k=1/(1-s)$ once and twice:

$$\langle k\rangle=\frac{p}{(1-s)^2}=\frac1p,\qquad
\langle k(k-1)\rangle=\frac{2ps}{(1-s)^3}=\frac{2(1-p)}{p^2}.$$

Adding them, $\langle k^2\rangle=(2-p)/p^2$, so

$$F=2-p .$$

For $p\to0$ the lifetime becomes exponential and $F\to2$. For $p=1$ each electron moves exactly one period, the spread vanishes and $F=1$. With $N_w$ wells the mean gain is $\langle k\rangle/N_w=1/(N_wp)$.

(ii) A thermal mode has photon-number variance $\bar n(1+\bar n)$. Absorption with probability $\eta$ gives

$$\operatorname{Var}m=\eta^2\bar n(1+\bar n)+\eta(1-\eta)\bar n=\eta\bar n(1+\eta\bar n).$$

Set $\operatorname{Var}m=\langle m\rangle(1+x)$, where $x=\eta\bar n$ for one mode. Equation (1) then adds $x$ to $F$ in both detectors:

$$F_{\rm PV}=1+x,\qquad F_{\rm PC}=2+x,\qquad
\frac{D^*_{\rm PV}}{D^*_{\rm PC}}=\sqrt{\frac{2+x}{1+x}}<\sqrt2 .$$

Bunching amplifies the common arrival noise but leaves the recombination noise alone. Simulated light with $\bar n=2$ and $\eta=0.5$, so $x=1$, gave 2.003 and 3.009. For a band, $x$ is the average of $\eta\bar n$ weighted by the photon flux, provided the detector is much larger than the coherence area of the light. On a smaller detector $x$ is smaller.

(iii) Without refilling, a carrier created at a random place stops contributing when it reaches the electrode. Let $u$, uniform between 0 and 1, be its distance from the electrode in units of $L$, and let $\rho=\tau/t_{\rm tr}$. Then $g$ is the smaller of $t/t_{\rm tr}$ and $u$, and it exceeds $y$ with probability $(1-y)e^{-y/\rho}$. With $\epsilon=e^{-1/\rho}$,

$$\langle g\rangle=\int_0^1(1-y)e^{-y/\rho}dy=\rho-\rho^2(1-\epsilon),$$

$$\langle g^2\rangle=\int_0^1 2y(1-y)e^{-y/\rho}dy=2\rho^2\left[1-2\rho+\epsilon(1+2\rho)\right].$$

For $\rho\to0$ these tend to $\rho$ and $2\rho^2$, and $F\to2$: carriers recombine before they notice the electrode. For $\rho\to\infty$, $g=u$, with moments $1/2$ and $1/3$, and $F\to4/3$. The spread that remains is that of the starting point. This takes the opposite charge as immobile on the time scale of the measurement. If that charge is swept out too, each pair delivers one charge at low frequency, and $F\to1$ for $\rho\to\infty$ as in the photodiode.

## (g) Numbers for a long-wave infrared detector

**Question.** Evaluate the results for a GaAs quantum-well photoconductor and an ideal photovoltaic partner with the same $\eta$, band, area and view. Then judge the neglected effects.

**Solution.** The scene is at 300 K, seen within $\theta=15^\circ$. The band is 0.135 to 0.155 eV, the signal photon energy 0.145 eV, and $\eta=0.20$. The area is $9.0\times10^{-6}$ cm². There are 50 wells with $p=0.06$, so the gain is $1/(50\times0.06)=0.333$. Part (a) gives $\Phi=1.033\times10^{16}$ cm⁻² s⁻¹, and

$$G=0.20\times1.033\times10^{16}\times9.0\times10^{-6}=1.86\times10^{10}\ \text{s}^{-1}.$$

In practical units the charge $q$ returns: $R=q\eta\langle g\rangle/E$ and $\sqrt S=q\langle g\rangle\sqrt{2FG}$. First take the ideal $F=2$ for the photoconductor.

| | Photodiode | Photoconductor |
|---|---|---|
| $R$ (A/W) | 1.379 | 0.460 |
| $\sqrt S$ (A/Hz$^{1/2}$) | $3.09\times10^{-14}$ | $1.46\times10^{-14}$ |
| $\sqrt S/R$ (W/Hz$^{1/2}$) | $2.24\times10^{-14}$ | $3.17\times10^{-14}$ |
| $D^*$ (cm Hz$^{1/2}$/W) | $1.34\times10^{11}$ | $9.47\times10^{10}$ |

The last row is the side, $3.0\times10^{-3}$ cm, divided by the row above. Converted, the detectivities are 2.15 and 1.52 Å s$^{1/2}$/eV. The photoconductor has the smaller noise current and is still the worse detector. Its gain of one third scales signal and noise alike and so cancels in $D^*$, while recombination raises its noise current by a further factor $\sqrt2$ without adding signal.

The corrections of part (f) act as follows, each taken alone. Finite capture gives $F=1.94$ and lowers the ratio from 1.414 to 1.393. Contacts that do not refill would give $F=1.784$ at $\rho=0.333$, and a ratio of 1.336. This value is only for comparison: without refilling the wells would empty, so a quantum-well detector cannot run steadily in that way. For bunching, the large-detector formula gives $x=7.8\times10^{-4}$, which changes the ratio only in the fourth decimal place. This is an upper bound: the detector accepts only about 2.6 spatial modes per polarization from the cone, and its finite size reduces $x$ to roughly 0.6 of that value.

Thermal generation depends on the detector temperature, here 60 K. With effective mass $m=0.067$, a well has the two-dimensional density of states $m/\pi$. Its chemical potential $\mu$, measured from the subband edge, follows from the sheet density $n_s=(m/\pi)kT\ln(1+e^{\mu/kT})$. For $n_s=3.0\times10^{11}$ cm⁻² this gives $\mu=0.0100$ eV. Electrons above the escape energy, taken as $E_1$, have the density

$$n_{\rm ex}=\frac{m}{\pi}kT\ln\left(1+e^{-(E_1-\mu)/kT}\right),$$

if each period contributes the same density of states there. In equilibrium they are captured, and hence released, at the rate $n_{\rm ex}/\tau$ per well. A period of 50 nm and a speed of $1.0\times10^7$ cm/s give $\tau=50\ \text{nm}/(vp)=8.33$ ps. Summed over the wells, thermal generation over the barriers is 1.3% of the optical rate and lowers $D^*_{\rm PC}$ by about 0.7%. The two rates become equal at 72.7 K. There the total generation is doubled and $D^*_{\rm PC}$ is smaller by a further $\sqrt2$.

At a bias of 2.0 V the background photocurrent is $9.9\times10^{-10}$ A. With the resistance estimated as voltage over current, Johnson noise adds 0.8% to the noise power. A semiclassical estimate of tunnelling through 45 nm barriers in the field of 0.008 MV/cm gives a current $3\times10^{-8}$ times the photocurrent if the well mass is used in the barrier, and about $7\times10^{-11}$ times with a barrier mass of 0.088, so direct tunnelling from the subband edge is negligible. Defect-assisted paths are not included. Nor is tunnelling by electrons thermally excited to just below the barrier top, which matters more: a semiclassical estimate raises the thermal generation at 60 K from 1.3% to roughly 5% of the optical rate, and lowers the temperature of equal rates from 72.7 K to about 69 K. Treating the states above the barriers as three-dimensional would by itself multiply the thermal rate at 60 K by about 1.3 to 2, depending on the mass in the barrier, and the two corrections together would bring the temperature of equal rates down to about 67 to 68 K. These temperatures are therefore uncertain by several kelvin.

These are round model parameters in the regime of real GaAs quantum-well detectors, which have narrow absorption bands, gains often below one, and need cooling to very roughly 60 to 80 K. An efficiency of 0.20 presumes a structure that couples normally incident light into the wells. Of the assumptions, negligible thermal generation is the one most easily broken in use: warming from 60 K to the temperature of equal rates, about 67 to 73 K depending on the estimate, costs about as much detectivity as recombination noise does. The photovoltaic partner is an ideal reference, not a particular device. Equal efficiency also matters to the comparison: since $D^*\propto\sqrt{\eta/F}$, a photoconductor with $F=2$ and twice the partner's efficiency would match it.

Apart from the estimates of thermally assisted tunnelling, of three-dimensional states, of the barrier mass and of the finite detector size, the values are in the numerical output.

## Table of computed values

```
simulated F, random lifetimes: 1.961
simulated F, equal lifetimes: 0.982
simulated detectivity ratio: 1.413
frequencies / relaxation rate: 0.05 1.0 3.0
master-equation F, linear law: 2.0000 2.0000 2.0000
master-equation F, quadratic law: 2.0002 2.0002 2.0001
master-equation F, open-circuit diode: 2.0033 2.0030 2.0024
bunching test x = 1.0: F diode 2.003, F photoconductor 3.009
quantum efficiency: 0.20
absorption band: 0.135 to 0.155 eV
signal photon energy: 0.145 eV
scene temperature: 300 K, detector: 60 K
half-angle of view: 15 degrees
detector side: 30000 nm
wells: 50, capture probability: 0.06
period: 50 nm, barrier: 45 nm
drift velocity: 1.0e+07 cm/s, bias: 2.0 V
electron mass: 0.067 m_e, sheet density: 3.0e+11 1/cm2
photoconductive gain: 0.3333
carrier lifetime: 8.33 ps
background flux in band: 1.0333e+16 1/(cm2 s)
absorbed photon rate: 1.8600e+10 1/s
responsivity, photodiode: 1.3793 A/W
responsivity, photoconductor: 0.4598 A/W
noise, photodiode: 3.0901e-14 A/Hz^0.5
noise, photoconductor: 1.4567e-14 A/Hz^0.5
noise-equivalent power, photodiode: 2.2403e-14 W/Hz^0.5
noise-equivalent power, photoconductor: 3.1683e-14 W/Hz^0.5
D*, photodiode: 1.3391e+11 cm Hz^0.5/W
D*, photoconductor: 9.4687e+10 cm Hz^0.5/W
D*, photodiode, converted: 2.1454e+00 angstrom s^0.5/eV
D*, photoconductor, converted: 1.5171e+00 angstrom s^0.5/eV
ideal detectivity ratio: 1.41421
finite capture: F = 1.940, ratio = 1.3928
no refilling: F = 1.784, ratio = 1.3355
no refilling, long lifetime: F = 1.3333
bunching x: 7.79e-04, ratio = 1.41394
chemical potential in well: 0.01002 eV, kT: 0.00517 eV
thermal / optical generation: 0.0134
temperature of equal generation: 72.7 K
background photocurrent: 9.933e-10 A
Johnson / recombination-type noise power: 0.0078
field: 0.0080 MV/cm
tunnel current / photocurrent: 2.8e-08
```
